# Analytic Curvature of the Energy at Fractional Frontier Occupation: test program

```python
"""
Result under test: for a frontier spin orbital H with occupation f,
    d2E/df2 = <rho_H| K (1 - chi_s K)^(-1) |rho_H>,
where rho_H = |phi_H|^2, K is the Hartree-exchange(-correlation) kernel in
spin-density space and chi_s is the Kohn-Sham response at fixed occupations.
Model: one dimension, soft-Coulomb repulsion w(u) = 1/sqrt(u^2+1), two
attractive centres, local exchange of the uniform gas with the same w,
no correlation. Spin up holds 2 electrons, spin down holds 1 + f.
Finite differences of self-consistent solutions are the independent road.
Hartree atomic units.
"""
import numpy as np
from scipy.special import k0, k1, modstruve
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
CHARGES = (4.0, 2.0)
CENTRES = (-1.0, 1.0)
H = 1          # index of the frontier orbital in the spin-down channel
STEP = 0.01    # occupation step of the finite differences


def exchange(n):
    """Energy per length, potential and kernel for one spin density."""
    n = np.maximum(n, 1e-30)
    y = 2 * np.pi * n
    # integral of K0 from 0 to y, written with modified Struve functions
    struve_minus1 = 2 / np.pi + modstruve(1, y)
    integral = 0.5 * np.pi * y * (k0(y) * struve_minus1
                                  + k1(y) * modstruve(0, y))
    potential = -integral / np.pi
    energy = n * potential + (1 - y * k1(y)) / (2 * np.pi**2)
    return energy, potential, -2 * k0(y)


class Grid:
    def __init__(self, half_length, spacing):
        m = int(round(half_length / spacing))
        index = np.arange(-m, m + 1)
        self.h = spacing
        self.x = spacing * index
        d = index[:, None] - index[None, :]
        safe = np.where(d == 0, 1, d)
        sign = np.where(d % 2 == 0, 1.0, -1.0)
        self.kinetic = np.where(d == 0, np.pi**2 / 6, sign / safe**2)
        self.kinetic = self.kinetic / spacing**2
        self.w = 1 / np.sqrt((spacing * d)**2 + 1)
        self.vext = -sum(z / np.sqrt((self.x - c)**2 + 1)
                         for z, c in zip(CHARGES, CENTRES))


def interaction_energy(g, n):
    total = n[0] + n[1]
    hartree = 0.5 * g.h**2 * total @ g.w @ total
    return hartree + g.h * sum(exchange(ns)[0].sum() for ns in n)


def solve_scf(g, f, start=None):
    """Self-consistent solution with Anderson mixing of the potentials."""
    occ = np.zeros((2, g.x.size))
    occ[0, :2] = 1.0
    occ[1, 0] = 1.0
    occ[1, H] = f
    v = np.array([0.6 * g.vext] * 2) if start is None else start.copy()
    inputs, residuals = [], []
    for _ in range(300):
        eps, coef, n = [], [], []
        for s in range(2):
            e, c = np.linalg.eigh(g.kinetic + np.diag(v[s]))
            eps.append(e)
            coef.append(c)
            n.append((c**2 @ occ[s]) / g.h)
        n = np.array(n)
        v_hartree = g.h * g.w @ (n[0] + n[1])
        v_out = np.array([g.vext + v_hartree + exchange(ns)[1] for ns in n])
        r = (v_out - v).ravel()
        if np.max(np.abs(r)) < 1e-10:
            break
        inputs.append(v.ravel().copy())
        residuals.append(r)
        inputs, residuals = inputs[-8:], residuals[-8:]
        new = v.ravel() + 0.4 * r
        if len(residuals) > 1:
            dr = np.array([r - q for q in residuals[:-1]]).T
            dv = np.array([inputs[-1] - q for q in inputs[:-1]]).T
            gamma = np.linalg.lstsq(dr, r, rcond=1e-12)[0]
            new = new - (dv + 0.4 * dr) @ gamma
        v = new.reshape(2, -1)
    else:
        raise RuntimeError("self-consistency not reached")
    kinetic = sum(np.sum(occ[s] * np.sum(coef[s] * (g.kinetic @ coef[s]),
                                        axis=0)) for s in range(2))
    energy = (kinetic + g.h * g.vext @ (n[0] + n[1])
              + interaction_energy(g, n))
    return dict(E=energy, eps=eps, phi=[c / np.sqrt(g.h) for c in coef],
                n=n, occ=occ, v=v, eH=eps[1][H])


def analytic(g, s, skip_filled_frontier=False, kernel_constant=0.0):
    """Curvature and its parts from one self-consistent solution."""
    m = g.x.size
    chi_s = np.zeros((2 * m, 2 * m))
    for spin in range(2):
        e, phi, occ = s["eps"][spin], s["phi"][spin], s["occ"][spin]
        for i in range(2):
            weight = 2 * (occ[i] - occ[i + 1:]) / (e[i] - e[i + 1:])
            if skip_filled_frontier and spin == 1 and i == 0:
                weight[H - 1] = 0.0
            pairs = phi[:, [i]] * phi[:, i + 1:]
            block = slice(spin * m, (spin + 1) * m)
            chi_s[block, block] += (pairs * weight) @ pairs.T
    fx = np.concatenate([exchange(ns)[2] for ns in s["n"]])
    kernel = np.tile(g.w, (2, 2)) + np.diag(fx / g.h) + kernel_constant
    rho = np.concatenate([np.zeros(m), s["phi"][1][:, H]**2])
    dielectric = np.eye(2 * m) - g.h**2 * chi_s @ kernel
    dn = np.linalg.solve(dielectric, rho)
    field = g.h * kernel @ rho
    return dict(C=g.h**2 * rho @ kernel @ dn, frozen=g.h * rho @ field,
                hartree=g.h**2 * rho[m:] @ g.w @ rho[m:],
                exchange=g.h * np.sum(rho**2 * fx),
                uncoupled=g.h**2 * field @ chi_s @ field,
                dn=dn.reshape(2, m), rho=rho.reshape(2, m),
                dielectric=dielectric)


def second_difference(a, step):
    return (-a[0] + 16*a[1] - 30*a[2] + 16*a[3] - a[4]) / (12 * step**2)


def first_difference(a, step):
    return (a[0] - 8*a[1] + 8*a[3] - a[4]) / (12 * step)


# Exchange energy density against its defining integral over the gas
n_test, du = 0.3, 0.005
u = du * np.arange(400001)
integrand = (n_test * np.sinc(n_test * u))**2 / np.sqrt(u**2 + 1)
ex_definition = -du * (integrand.sum() - 0.5 * (integrand[0] + integrand[-1]))
ex_formula = float(exchange(np.array([n_test]))[0][0])
assert abs(ex_definition - ex_formula) < 1e-7   # integral cut at u = 2000

g = Grid(10.0, 0.2)
base = solve_scf(g, 0.5)

# Curvature against differences of relaxed energies at three occupations
rows, stencil_half = [], None
for f in (0.25, 0.50, 0.75):
    stencil = [solve_scf(g, f + k * STEP, base["v"]) for k in range(-2, 3)]
    c_fd = second_difference([s["E"] for s in stencil], STEP)
    c_an = analytic(g, stencil[2])["C"]
    assert abs(c_fd - c_an) < 1e-6
    rows.append((f, stencil[2]["eH"], c_an, c_fd))
    if f == 0.50:
        stencil_half = stencil

mid = stencil_half[2]
a = analytic(g, mid)
c_fd = rows[1][3]
slope_fd = first_difference([s["E"] for s in stencil_half], STEP)
c_eps = first_difference([s["eH"] for s in stencil_half], STEP)
dn_fd = first_difference([s["n"] for s in stencil_half], STEP)
dn_error = np.max(np.abs(dn_fd - a["dn"]))
assert abs(slope_fd - mid["eH"]) < 1e-7
assert abs(c_eps - a["C"]) < 1e-6
assert dn_error < 1e-6

# Frozen kernel element from the interaction energy along n + t*rho_H
frozen_fd = second_difference(
    [interaction_energy(g, mid["n"] + k * STEP * a["rho"])
     for k in range(-2, 3)], STEP)
assert abs(frozen_fd - a["frozen"]) < 1e-6

# Aufbau order, stability, sign of screening, and conserved charge
lowest_empty = min(mid["eps"][0][2], mid["eps"][1][2])
assert mid["eps"][0][1] < mid["eH"] < lowest_empty
stability = np.min(np.linalg.eigvals(a["dielectric"]).real)
screening = a["C"] - a["frozen"]
charge = g.h * a["dn"].sum()
charge_up, charge_down = g.h * a["dn"].sum(axis=1)
assert stability > 0 and screening < 0
assert abs(charge - 1) < 1e-9

# A constant in the kernel shifts the curvature but not the response
shift = 0.3
b = analytic(g, mid, kernel_constant=shift)
assert abs(b["C"] - a["C"] - shift) < 1e-8
assert np.max(np.abs(b["dn"] - a["dn"])) < 1e-8

# Filled-frontier pairs are needed for agreement
c_skip = analytic(g, mid, skip_filled_frontier=True)["C"]
assert abs(c_skip - c_fd) > 10 * max(abs(a["C"] - c_fd), 1e-6)

# Integrated curvature, with f = t^2 to tame small-f logarithms
end0 = solve_scf(g, 0.0, base["v"])
end1 = solve_scf(g, 1.0, base["v"])
nodes, weights = np.polynomial.legendre.leggauss(10)
t, wt = 0.5 * (nodes + 1), 0.5 * weights
curv = np.array([analytic(g, solve_scf(g, q**2, base["v"]))["C"] for q in t])
int_c = np.sum(wt * 2 * t * curv)
int_lin = np.sum(wt * 2 * t * (1 - t**2) * curv)
eps_rise = end1["eH"] - end0["eH"]
tangent_gap = end1["E"] - end0["E"] - end0["eH"]
assert abs(int_c - eps_rise) < 2e-4       # ten-point quadrature
assert abs(int_lin - tangent_gap) < 2e-4
midpoint = mid["E"] - 0.5 * (end0["E"] + end1["E"])

# Larger box and finer grid
fine = Grid(12.8, 0.16)
c_fine = analytic(fine, solve_scf(fine, 0.5))["C"]
assert abs(c_fine - a["C"]) < 1e-5

print("Centre charges (e):", CHARGES, " positions (bohr):", CENTRES)
print(f"Grid half-length {g.x[-1]:.1f} bohr, spacing {g.h:.2f} bohr")
print(f"Occupation step of finite differences: {STEP}")
print(f"Exchange energy per length at n_sigma={n_test} /bohr (hartree/bohr):")
print(f"  defining integral {ex_definition:.7f}, formula {ex_formula:.7f}")
print("f, eps_H, analytic curvature, energy-difference curvature (hartree):")
for f, e, c1, c2 in rows:
    print(f"  {f:.2f}  {e:.6f}  {c1:.7f}  {c2:.7f}")
print("Relaxed energies around f=0.50 (hartree):")
for k, s in zip(range(-2, 3), stencil_half):
    print(f"  f={0.5 + k * STEP:.2f}  E={s['E']:.10f}  eps_H={s['eH']:.8f}")
print("All following values are at f=0.50 unless stated")
print(f"dE/df by differences: {slope_fd:.8f} hartree")
print(f"d eps_H/df by differences: {c_eps:.7f} hartree")
print(f"Highest filled spin-up level: {mid['eps'][0][1]:.6f} hartree")
print(f"Filled spin-down level: {mid['eps'][1][0]:.6f} hartree")
print(f"Lowest empty level, either spin: {lowest_empty:.6f} hartree")
print(f"Hartree part of frozen element: {a['hartree']:.6f} hartree")
print(f"Exchange part of frozen element: {a['exchange']:.6f} hartree")
print(f"Frozen element, kernel: {a['frozen']:.7f} hartree")
print(f"Frozen element, differences: {frozen_fd:.7f} hartree")
print(f"Coupled screening: {screening:.6f} hartree")
print(f"Uncoupled screening (chi_s only): {a['uncoupled']:.6f} hartree")
print(f"Curvature with uncoupled screening: "
      f"{a['frozen'] + a['uncoupled']:.6f} hartree")
print(f"Analytic curvature: {a['C']:.7f} hartree = "
      f"{a['C'] * HARTREE_EV:.4f} eV")
print(f"Ratio curvature/frozen element: {a['C'] / a['frozen']:.4f}")
print(f"Curvature without filled-frontier pair: {c_skip:.6f} hartree")
print(f"Smallest eigenvalue of 1-chi_s K: {stability:.5f}")
print(f"Integral of dn/df: {charge:.8f} electrons")
print(f"  spin up {charge_up:.6f}, spin down {charge_down:.6f}")
print(f"Largest error of dn/df: {dn_error:.1e} /bohr")
print(f"Kernel constant {shift} hartree raises curvature by "
      f"{b['C'] - a['C']:.6f} hartree")
print(f"E(f=0), E(f=1): {end0['E']:.7f}, {end1['E']:.7f} hartree")
print(f"eps_H(f=0), eps_H(f=1): {end0['eH']:.6f}, {end1['eH']:.6f} hartree")
print(f"Integral of C: {int_c:.6f}; rise of eps_H: {eps_rise:.6f} hartree")
print(f"Integral of (1-f)C: {int_lin:.6f}; E(1)-E(0)-eps_H(0): "
      f"{tangent_gap:.6f} hartree")
print(f"E(1/2) minus mean of end energies: {midpoint:.6f} hartree")
print(f"Parabola estimate -C(1/2)/8: {-a['C'] / 8:.6f} hartree")
print(f"Curvature on larger, finer grid: {c_fine:.7f} hartree")
print("PASS")
```

Output:

```
Centre charges (e): (4.0, 2.0)  positions (bohr): (-1.0, 1.0)
Grid half-length 10.0 bohr, spacing 0.20 bohr
Occupation step of finite differences: 0.01
Exchange energy per length at n_sigma=0.3 /bohr (hartree/bohr):
  defining integral -0.1042765, formula -0.1042765
f, eps_H, analytic curvature, energy-difference curvature (hartree):
  0.25  -1.646699  0.3720571  0.3720571
  0.50  -1.538993  0.4734335  0.4734335
  0.75  -1.414842  0.5139031  0.5139031
Relaxed energies around f=0.50 (hartree):
  f=0.48  E=-10.5104836229  eps_H=-1.54841170
  f=0.49  E=-10.5259442778  eps_H=-1.54371499
  f=0.50  E=-10.5413578383  eps_H=-1.53899299
  f=0.51  E=-10.5567240563  eps_H=-1.53424661
  f=0.52  E=-10.5720426921  eps_H=-1.52947669
All following values are at f=0.50 unless stated
dE/df by differences: -1.53899299 hartree
d eps_H/df by differences: 0.4734335 hartree
Highest filled spin-up level: -1.578254 hartree
Filled spin-down level: -2.273598 hartree
Lowest empty level, either spin: -0.969497 hartree
Hartree part of frozen element: 0.620011 hartree
Exchange part of frozen element: -0.118383 hartree
Frozen element, kernel: 0.5016275 hartree
Frozen element, differences: 0.5016275 hartree
Coupled screening: -0.028194 hartree
Uncoupled screening (chi_s only): -0.031584 hartree
Curvature with uncoupled screening: 0.470044 hartree
Analytic curvature: 0.4734335 hartree = 12.8828 eV
Ratio curvature/frozen element: 0.9438
Curvature without filled-frontier pair: 0.473948 hartree
Smallest eigenvalue of 1-chi_s K: 0.75339
Integral of dn/df: 1.00000000 electrons
  spin up 0.000000, spin down 1.000000
Largest error of dn/df: 2.2e-09 /bohr
Kernel constant 0.3 hartree raises curvature by 0.300000 hartree
E(f=0), E(f=1): -9.7216445, -11.2482354 hartree
eps_H(f=0), eps_H(f=1): -1.708073, -1.284012 hartree
Integral of C: 0.424061; rise of eps_H: 0.424061 hartree
Integral of (1-f)C: 0.181482; E(1)-E(0)-eps_H(0): 0.181482 hartree
E(1/2) minus mean of end energies: -0.056418 hartree
Parabola estimate -C(1/2)/8: -0.059179 hartree
Curvature on larger, finer grid: 0.4734335 hartree
PASS
```
